# How a 3 K Peak Error Changes Diffusion in a Spike Anneal: test program

```python
"""
Result under test: in a sharp spike anneal with fixed linear ramp rates, a
peak temperature that is dT too high raises the diffusion budget
    Phi = integral of D dt,   D = D0 exp(-E / (k T)),
by about E dT / (k Tp^2), plus a smaller part 2 dT / Tp from the wider hot
interval. For E = 3.5 eV, Tp = 1050 C, dT = 3 K this is 7 to 8 percent.
Symbols: Tp peak temperature (K), E barrier (eV), k Boltzmann constant (eV/K),
D0 prefactor (cm2/s), up and down = ramp rates (K/s), x = E / (k Tp).
All model parameters are round values, roughly typical of the process.
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.special import expn

k = constants.Boltzmann / constants.elementary_charge
E = 3.5
D0 = 1.0
Tp = 1050.0 + constants.zero_Celsius
T_start = 600.0 + constants.zero_Celsius
dT = 3.0
up, down = 250.0, 80.0
NM2_PER_CM2 = 1.0e14


def diffusivity(T):
    return D0 * np.exp(-E / (k * T))


def spike_legs(peak, rate_up=up, rate_down=down, n=40001):
    """Time and temperature arrays of the heating and the cooling leg."""
    t_up = np.linspace(0.0, (peak - T_start) / rate_up, n)
    t_down = np.linspace(0.0, (peak - T_start) / rate_down, n)
    return [(t_up, T_start + rate_up * t_up),
            (t_down, peak - rate_down * t_down)]


def budget_in_time(peak, rate_up=up, rate_down=down, law=diffusivity):
    return sum(simpson(law(T), x=t)
               for t, T in spike_legs(peak, rate_up, rate_down))


def arrhenius_integral(T):
    """Closed form of the integral of exp(-E/kT') dT' from 0 to T."""
    return T * expn(2, E / (k * T))


def percent(new, old):
    return 100.0 * (new / old - 1.0)


# Budget from the time history against the closed form
inverse_rates = 1.0 / up + 1.0 / down
phi = budget_in_time(Tp)
phi_hot = budget_in_time(Tp + dT)
phi_cold = budget_in_time(Tp - dT)
for peak, value in ((Tp, phi), (Tp + dT, phi_hot), (Tp - dT, phi_cold)):
    closed = D0 * inverse_rates * (arrhenius_integral(peak)
                                   - arrhenius_integral(T_start))
    assert abs(value / closed - 1.0) < 1e-7
start_fraction = arrhenius_integral(T_start) / arrhenius_integral(Tp)
assert start_fraction < 1e-5

# Large-x form of the budget: leading term is high by about 2/x
x = E / (k * Tp)
width = k * Tp**2 / E
phi_leading = diffusivity(Tp) * width * inverse_rates
assert abs(phi_leading / phi - 1.0 - 2.0 / x) < 0.005

# Sensitivity: leading estimate, corrected estimate, full result
rise = percent(phi_hot, phi)
fall = percent(phi_cold, phi)
estimate = 100.0 * E * dT / (k * Tp**2)
widening = 100.0 * 2.0 * dT / Tp
log_rise = 100.0 * np.log(phi_hot / phi)
assert abs(log_rise - (estimate + widening)) < 0.05
assert abs(estimate - rise) < 1.0
assert 6.5 < estimate < 7.5 and 7.0 < rise < 8.0
slope_numeric = 100.0 * (np.log(budget_in_time(Tp + 0.1))
                         - np.log(budget_in_time(Tp - 0.1))) / 0.2
assert abs(slope_numeric / ((estimate + widening) / dT) - 1.0) < 0.005
soak_rise = percent(diffusivity(Tp + dT), diffusivity(Tp))

# The ratio does not depend on the rates
for rates in ((50.0, 50.0), (400.0, 60.0)):
    other = percent(budget_in_time(Tp + dT, *rates), budget_in_time(Tp, *rates))
    assert abs(other - rise) < 1e-4

# Added hot slice at the top of the spike
slice_time = dT * inverse_rates
slice_budget = diffusivity(Tp + dT / 2.0) * slice_time
assert abs(slice_budget / (phi_hot - phi) - 1.0) < 1e-3

# Contrast: leg durations kept, so both rates rise with the peak
stretch = (Tp + dT - T_start) / (Tp - T_start)
same_time_rise = percent(budget_in_time(Tp + dT, up * stretch, down * stretch),
                         phi)
assert abs(same_time_rise - percent(phi_hot / stretch, phi)) < 1e-5

# Diffusion equation on a grid: Gaussian marker, lengths in nm
sigma0 = 5.0
level = 0.01
dx = 0.1
grid = np.arange(-600, 601) * dx


def diffuse(peak, steps=1000):
    c = np.exp(-grid**2 / (2.0 * sigma0**2))
    for t, T in spike_legs(peak, n=2 * steps + 1):
        dt = t[2] - t[0]
        for T_mid in T[1::2]:
            r = 0.5 * diffusivity(T_mid) * NM2_PER_CM2 * dt / dx**2
            bands = np.empty((3, grid.size))
            bands[0], bands[1], bands[2] = -r, 1.0 + 2.0 * r, -r
            rhs = (1.0 - 2.0 * r) * c
            rhs[1:] += r * c[:-1]
            rhs[:-1] += r * c[1:]
            c = solve_banded((1, 1), bands, rhs)
    variance = np.sum(grid**2 * c) / np.sum(c)
    right = (grid >= 0.0) & (grid < 40.0)
    depth = np.interp(-np.log(level), -np.log(c[right]), grid[right])
    return variance, depth


def gaussian_depth(budget):
    sigma = np.sqrt(sigma0**2 + 2.0 * budget * NM2_PER_CM2)
    return sigma * np.sqrt(2.0 * np.log(sigma0 / (level * sigma)))


var_nominal, depth_nominal = diffuse(Tp)
var_hot, depth_hot = diffuse(Tp + dT)
growth = var_nominal - sigma0**2
growth_hot = var_hot - sigma0**2
assert abs(growth / (2.0 * phi * NM2_PER_CM2) - 1.0) < 1e-4
assert abs(percent(growth_hot, growth) - rise) < 0.02
assert abs(depth_nominal - gaussian_depth(phi)) < 2e-3
depth_shift = depth_hot - depth_nominal
assert abs(depth_shift - (gaussian_depth(phi_hot) - gaussian_depth(phi))) < 1e-3

# Neglected effect 1: finite turnaround, rate changes linearly at the peak
turnaround = 0.3
bend = (up + down) / turnaround


def rounded_budget(peak):
    total = 0.0
    for rate, span in ((up, 3.0), (down, 7.0)):
        s = np.linspace(0.0, span, 40001)
        join = rate / bend
        T = np.where(s < join, peak - 0.5 * bend * s**2,
                     peak + 0.5 * rate * join - rate * s)
        total += simpson(diffusivity(T), x=s)
    return total


phi_round = rounded_budget(Tp)
round_rise = percent(rounded_budget(Tp + dT), phi_round)
assert soak_rise < round_rise < rise

# Neglected effect 2: heavy doping, D multiplied by p/ni at fixed p
gap = 1.2


def heavy_doping_law(T):
    return diffusivity(T) / (T**1.5 * np.exp(-gap / (2.0 * k * T)))


heavy_ratio = (budget_in_time(Tp + dT, law=heavy_doping_law)
               / budget_in_time(Tp, law=heavy_doping_law))
heavy_rise = 100.0 * (heavy_ratio - 1.0)
heavy_slope = (E - gap / 2.0) / (k * Tp**2) + (2.0 - 1.5) / Tp
assert abs(np.log(heavy_ratio) / (heavy_slope * dT) - 1.0) < 0.01
assert heavy_rise < rise

# Neglected effect 3: damage burst that decays while the wafer heats up
T_ref = 900.0 + constants.zero_Celsius
decay_time_ref = 0.1


def burst_budget(peak, enhancement, removal_barrier):
    exponent, total = 0.0, 0.0
    for t, T in spike_legs(peak):
        rate = np.exp(-removal_barrier / k * (1.0 / T - 1.0 / T_ref))
        rate = rate / decay_time_ref
        decayed = exponent + cumulative_trapezoid(rate, t, initial=0.0)
        total += simpson(enhancement * np.exp(-decayed) * diffusivity(T), x=t)
        exponent = decayed[-1]
    return total


for barrier in (3.0, 3.5, 4.0):
    assert abs(burst_budget(Tp + dT, 100.0, barrier)
               / burst_budget(Tp, 100.0, barrier) - 1.0) < 1e-5
burst_rows = []
for enhancement in (100.0, 1000.0):
    burst = burst_budget(Tp, enhancement, E)
    burst_hot = burst_budget(Tp + dT, enhancement, E)
    burst_closed = enhancement * diffusivity(T_ref) * decay_time_ref
    assert abs(burst / burst_closed - 1.0) < 1e-4
    total_rise = percent(phi_hot + burst_hot, phi + burst)
    diluted = 100.0 * (phi_hot - phi) / (phi + burst_closed)
    assert abs(total_rise - diluted) < 0.01
    burst_rows.append((enhancement, burst, total_rise))

print(f"barrier E: {E:.1f} eV; prefactor D0: {D0:.1f} cm2/s")
print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"peak temperature: {Tp:.2f} K; peak error: {dT:.1f} K")
print(f"start temperature: {T_start:.2f} K")
print(f"ramp up: {up:.0f} K/s; ramp down: {down:.0f} K/s")
print(f"sum of inverse rates: {inverse_rates:.4f} s/K")
print(f"x = E/(k Tp): {x:.2f}")
print(f"k Tp: {k * Tp:.4f} eV")
print(f"temperature width k Tp^2/E: {width:.2f} K")
print(f"peak diffusivity: {diffusivity(Tp):.3e} cm2/s")
print(f"budget, leading formula: {phi_leading:.3e} cm2")
print(f"budget, full: {phi:.3e} cm2")
print(f"budget with hot peak: {phi_hot:.3e} cm2")
print(f"equivalent time at peak: {phi / diffusivity(Tp):.3f} s")
print(f"diffusion length sqrt(Phi): {np.sqrt(phi * NM2_PER_CM2):.3f} nm")
print(f"fraction of integral below start: {start_fraction:.1e}")
print(f"leading estimate E dT/(k Tp^2): {estimate:.2f} percent")
print(f"widening term 2 dT/Tp: {widening:.2f} percent")
print(f"sum of the two terms: {estimate + widening:.2f} percent")
print(f"rise of peak diffusivity (soak): {soak_rise:.2f} percent")
print(f"rise of budget, full sharp spike: {rise:.2f} percent")
print(f"change for a peak 3 K too low: {fall:.2f} percent")
print(f"rise of sqrt(Phi): {percent(np.sqrt(phi_hot), np.sqrt(phi)):.2f} percent")
print(f"sensitivity at nominal peak: {slope_numeric:.3f} percent/K")
print(f"peak error for 1 percent budget: {1.0 / slope_numeric:.2f} K")
print(f"duration of added hot slice: {slice_time:.4f} s")
print(f"slice budget: {slice_budget:.3e} cm2")
print(f"slice budget / nominal: {100.0 * slice_budget / phi:.2f} percent")
print(f"rise if leg durations are kept: {same_time_rise:.2f} percent")
print(f"marker initial standard deviation: {sigma0:.1f} nm")
print(f"grid variance growth, nominal: {growth:.3f} nm2")
print(f"grid variance growth, hot: {growth_hot:.3f} nm2")
print(f"1 percent depth from centre, nominal: {depth_nominal:.2f} nm")
print(f"shift of that depth: {depth_shift:.3f} nm")
print(f"turnaround time of rounded peak: {turnaround:.1f} s")
print(f"rounded budget / sharp budget: {phi_round / phi:.3f}")
print(f"rise with rounded peak: {round_rise:.2f} percent")
print(f"gap used in ni: {gap:.1f} eV")
print(f"rise in heavy-doping limit: {heavy_rise:.2f} percent")
print(f"burst decay time at {T_ref:.2f} K: {decay_time_ref:.1f} s")
for enhancement, burst, total_rise in burst_rows:
    print(f"burst enhancement {enhancement:.0f}: budget {burst:.2e} cm2")
    print(f"  rise of total budget: {total_rise:.2f} percent")
print("finished without a failed check")
```

Running it gives:

```
barrier E: 3.5 eV; prefactor D0: 1.0 cm2/s
Boltzmann constant: 8.617333e-05 eV/K
peak temperature: 1323.15 K; peak error: 3.0 K
start temperature: 873.15 K
ramp up: 250 K/s; ramp down: 80 K/s
sum of inverse rates: 0.0165 s/K
x = E/(k Tp): 30.70
k Tp: 0.1140 eV
temperature width k Tp^2/E: 43.10 K
peak diffusivity: 4.664e-14 cm2/s
budget, leading formula: 3.317e-14 cm2
budget, full: 3.120e-14 cm2
budget with hot peak: 3.359e-14 cm2
equivalent time at peak: 0.669 s
diffusion length sqrt(Phi): 1.766 nm
fraction of integral below start: 6.0e-08
leading estimate E dT/(k Tp^2): 6.96 percent
widening term 2 dT/Tp: 0.45 percent
sum of the two terms: 7.41 percent
rise of peak diffusivity (soak): 7.19 percent
rise of budget, full sharp spike: 7.66 percent
change for a peak 3 K too low: -7.15 percent
rise of sqrt(Phi): 3.76 percent
sensitivity at nominal peak: 2.467 percent/K
peak error for 1 percent budget: 0.41 K
duration of added hot slice: 0.0495 s
slice budget: 2.390e-15 cm2
slice budget / nominal: 7.66 percent
rise if leg durations are kept: 6.95 percent
marker initial standard deviation: 5.0 nm
grid variance growth, nominal: 6.240 nm2
grid variance growth, hot: 6.718 nm2
1 percent depth from centre, nominal: 16.76 nm
shift of that depth: 0.113 nm
turnaround time of rounded peak: 0.3 s
rounded budget / sharp budget: 1.207
rise with rounded peak: 7.59 percent
gap used in ni: 1.2 eV
rise in heavy-doping limit: 6.04 percent
burst decay time at 1173.15 K: 0.1 s
burst enhancement 100: budget 9.21e-15 cm2
  rise of total budget: 5.92 percent
burst enhancement 1000: budget 9.21e-14 cm2
  rise of total budget: 1.94 percent
finished without a failed check
```
